# The correlation contribution to hydride–hydroxyl exchange between AlH3 and water: test program

```python
"""Correlation contribution to AlH3 + H2O -> AlH2OH + H2.

Result under test: at fixed geometries and in one basis,
    dE_c[M] = dE[M] - dE[HF] = sum_s nu_s E_c,s[M],
where nu_s is +1 for products and -1 for reactants, E_c,s is the
valence correlation energy of molecule s, and M is MP2, CCSD or CCSD(T).
Molecular energies are in hartree and program coordinates in bohr.
Full CI, coupling-strength derivatives, distant molecules and displaced
geometries provide independent checks.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize
from pyscf import ao2mo, cc, ci, fci, gto, lib, mcscf, mp, scf
from pyscf.hessian import rhf as rhf_hessian

lib.num_threads(1)
EV = sc.physical_constants["Hartree energy in eV"][0]
E_H = sc.physical_constants["Hartree energy"][0]
BOHR = sc.physical_constants["Bohr radius"][0]
ANG = BOHR * 1e10
AMU = sc.atomic_mass / sc.m_e
KJMOL = E_H * sc.N_A / 1000
WAVENUMBER = E_H / (sc.h * sc.c * 100)
BASIS = "def2-svp"

SYMBOLS = {"AlH3": ["Al", "H", "H", "H"], "H2O": ["O", "H", "H"],
           "AlH2OH": ["Al", "O", "H", "H", "H"], "H2": ["H", "H"]}
NU = {"AlH3": -1, "H2O": -1, "AlH2OH": 1, "H2": 1}
CORE = {"AlH3": 5, "H2O": 1, "AlH2OH": 6, "H2": 0}
SIGMA = {"AlH3": 6, "H2O": 2, "AlH2OH": 1, "H2": 2}
# Starting bond lengths (bohr) and angles (radian), then rough stiffnesses
# used only to scale the search.
START = {"AlH3": [1.59 / ANG], "H2O": [0.95 / ANG, np.deg2rad(105)],
         "AlH2OH": [1.70 / ANG, 0.945 / ANG, np.deg2rad(119),
                    1.58 / ANG, np.deg2rad(120), 1.58 / ANG, np.deg2rad(117)],
         "H2": [0.75 / ANG]}
STIFFNESS = {"AlH3": [0.4], "H2O": [1.2, 0.2],
             "AlH2OH": [0.4, 0.6, 0.05, 0.14, 0.12, 0.14, 0.12],
             "H2": [0.4]}


def show(text):
    print(text, flush=True)


def reaction(values):
    return sum(NU[name] * values[name] for name in NU)


def coordinates(name, q):
    if name == "AlH3":
        angles = 2 * np.pi * np.arange(3) / 3
        return np.array([[0, 0, 0]] + [
            [q[0] * np.cos(a), q[0] * np.sin(a), 0] for a in angles])
    if name == "H2O":
        x, y = q[0] * np.cos(q[1] / 2), q[0] * np.sin(q[1] / 2)
        return np.array([[0, 0, 0], [x, y, 0], [x, -y, 0]])
    if name == "H2":
        return np.array([[0, 0, 0], [q[0], 0, 0]])
    alo, oh, aoh, r1, a1, r2, a2 = q
    return np.array([[0, 0, 0], [alo, 0, 0],
                     [alo - oh * np.cos(aoh), oh * np.sin(aoh), 0],
                     [r1 * np.cos(a1), r1 * np.sin(a1), 0],
                     [r2 * np.cos(a2), -r2 * np.sin(a2), 0]])


def hartree_fock(symbols, xyz, basis, density=None):
    mol = gto.M(atom=list(zip(symbols, np.asarray(xyz).tolist())),
                unit="Bohr", basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel(dm0=density)
    assert mf.converged
    return mf


def optimise(name, basis, gtol):
    start = np.array(START[name])
    scale = 1 / np.sqrt(np.array(STIFFNESS[name]))
    memory = {"density": None}

    def energy_gradient(y):
        q = start + scale * y
        mf = hartree_fock(SYMBOLS[name], coordinates(name, q), basis,
                          memory["density"])
        memory["density"] = mf.make_rdm1()
        gradient = mf.nuc_grad_method().kernel()
        derivative = np.zeros(q.size)
        for k in range(q.size):
            shift = np.zeros(q.size)
            shift[k] = 1e-4
            tangent = (coordinates(name, q + shift)
                       - coordinates(name, q - shift)) / 2e-4
            derivative[k] = np.sum(gradient * tangent)
        return mf.e_tot, scale * derivative

    found = minimize(energy_gradient, np.zeros(start.size), jac=True,
                     method="BFGS", options={"gtol": gtol})
    assert np.max(abs(found.jac)) < 2 * gtol
    return coordinates(name, start + scale * found.x)


def frozen_list(ncore):
    return list(range(ncore)) or None


def run_mp2(mf, ncore):
    calculation = mp.MP2(mf, frozen=frozen_list(ncore))
    calculation.kernel()
    return calculation


def correlate(mf, ncore):
    perturbation = run_mp2(mf, ncore)
    cluster = cc.CCSD(mf, frozen=frozen_list(ncore))
    cluster.conv_tol = 1e-8
    cluster.kernel()
    assert cluster.converged
    nocc = cluster.t1.shape[0]
    # One occupied spatial orbital holds two electrons: no triples exist.
    triples = cluster.ccsd_t() if nocc > 1 else 0.0
    e = mf.mo_energy[ncore:]
    o, v = e[:nocc], e[nocc:]
    gap = (o[:, None, None, None] + o[None, :, None, None]
           - v[None, None, :, None] - v[None, None, None, :])
    t = np.asarray(perturbation.t2)
    opposite = np.sum(t * t * gap)
    same = np.sum(t * gap * (t - t.transpose(0, 1, 3, 2)))
    assert abs(opposite + same - perturbation.e_corr) < 1e-7
    return {"HF": mf.e_tot, "MP2": perturbation.e_corr,
            "CCSD": cluster.e_corr, "T": triples,
            "CCSD(T)": cluster.e_corr + triples, "OS": opposite, "SS": same,
            "T1": np.linalg.norm(cluster.t1) / np.sqrt(2 * nocc)}


# Geometries and the main calculation.
show("Main basis def2-SVP; HF/def2-SVP geometries; valence correlation")
geometry, mean_field, main = {}, {}, {}
for name in NU:
    geometry[name] = optimise(name, BASIS, 3e-4)
    mean_field[name] = hartree_fock(SYMBOLS[name], geometry[name], BASIS)
    row = main[name] = correlate(mean_field[name], CORE[name])
    show(f"{name}: E_HF {row['HF']:.6f}, Ec_MP2 {row['MP2']:.6f} hartree")
    show(f"{name}: Ec_CCSD {row['CCSD']:.6f}, E_(T) {row['T']:.6f} hartree")
assert abs(main["H2"]["SS"]) < 1e-10
change = {key: reaction({name: main[name][key] for name in NU})
          for key in main["H2"]}


def raised_energy(name, atoms):
    xyz = geometry[name].copy()
    xyz[atoms, 2] += 0.2
    mf = hartree_fock(SYMBOLS[name], xyz, BASIS, mean_field[name].make_rdm1())
    return mf.e_tot - mean_field[name].e_tot


# With three noncollinear atoms held in the plane, the heights of the
# other atoms span every out-of-plane distortion.
al_rise = raised_energy("AlH3", [0])
rise_al, rise_h, rise_both = [raised_energy("AlH2OH", atoms)
                              for atoms in ([0], [2], [0, 2])]
mixed = rise_both - rise_al - rise_h
plane_hessian = np.array([[2 * rise_al, mixed], [mixed, 2 * rise_h]]) / 0.2**2
plane_stiffness = np.linalg.eigvalsh(plane_hessian)[0]
assert al_rise > 1e-5 and plane_stiffness > 1e-4

xyz = geometry["AlH2OH"] * ANG
a, b = xyz[0] - xyz[1], xyz[2] - xyz[1]
angle = np.degrees(np.arccos(a @ b / np.linalg.norm(a) / np.linalg.norm(b)))
show(f"AlH2OH: Al-O {np.linalg.norm(a):.4f}, O-H {np.linalg.norm(b):.4f} angstrom")
show(f"AlH2OH: Al-O-H angle {angle:.2f} degree")
for name in ("AlH3", "H2O", "H2"):
    length = np.linalg.norm(geometry[name][1] - geometry[name][0]) * ANG
    show(f"{name}: bond length {length:.4f} angstrom")
show(f"AlH2OH lowest out-of-plane stiffness: {plane_stiffness:.5f} hartree/bohr^2")
show(f"Reaction energy HF: {change['HF']*EV:.4f} eV = {change['HF']*KJMOL:.2f} kJ/mol")
for method in ("MP2", "CCSD", "CCSD(T)"):
    energy = change["HF"] + change[method]
    show(f"Reaction energy {method}: {energy*EV:.4f} eV = {energy*KJMOL:.2f} kJ/mol")
for method in ("MP2", "CCSD", "CCSD(T)"):
    show(f"Correlation contribution {method}: {change[method]*EV:.4f} eV")
show(f"CCSD(T) correlation contribution: {change['CCSD(T)']*KJMOL:.2f} kJ/mol")
show(f"Triples contribution: {change['T']*EV:.4f} eV")
show(f"MP2 opposite-spin contribution: {change['OS']*EV:.4f} eV")
show(f"MP2 same-spin contribution: {change['SS']*EV:.4f} eV")
show(f"Largest T1 diagnostic: {max(main[x]['T1'] for x in NU):.4f} (no unit)")

# MP2 from the definition: derivatives of full CI in the coupling strength.
water = hartree_fock(SYMBOLS["H2O"], geometry["H2O"], "sto-3g")
c = water.mo_coeff
n = c.shape[1]
one_body = c.T @ water.get_hcore() @ c
fock = np.diag(water.mo_energy)
two_body = ao2mo.restore(1, ao2mo.kernel(water.mol, c), n)
ci_solver = fci.direct_spin1.FCI()
ci_solver.verbose = 0
ci_solver.pspace_size = 600


def coupled_energy(strength):
    return ci_solver.kernel(fock + strength * (one_body - fock),
                            strength * two_body, n, (5, 5))[0]


h = 0.01
minus, zero, plus = [coupled_energy(x) for x in (-h, 0.0, h)]
first = zero + (plus - minus) / (2 * h) + water.mol.energy_nuc()
second = (plus - 2 * zero + minus) / (2 * h * h)
water_mp2 = run_mp2(water, 0).e_corr
assert abs(first - water.e_tot) < 1e-5
assert abs(second - water_mp2) < 5e-6
show(f"Water STO-3G E2: derivative {second:.8f}, MP2 {water_mp2:.8f} hartree")

# Size consistency for a distant pair, with CISD as a contrasting method.
far_xyz = np.vstack([geometry["H2O"], geometry["H2"] + [0, 0, 200.0]])
pair = hartree_fock(SYMBOLS["H2O"] + SYMBOLS["H2"], far_xyz, BASIS)
pair_data = correlate(pair, 1)


def cisd_correlation(mf, ncore):
    calculation = ci.CISD(mf, frozen=frozen_list(ncore))
    calculation.conv_tol = 1e-9
    calculation.kernel()
    assert calculation.converged
    return calculation.e_corr


hf_error = pair.e_tot - main["H2O"]["HF"] - main["H2"]["HF"]
size_error = {"HF": hf_error}
for method in ("MP2", "CCSD(T)"):
    size_error[method] = (hf_error + pair_data[method]
                          - main["H2O"][method] - main["H2"][method])
size_error["CISD"] = (hf_error + cisd_correlation(pair, 1)
                      - cisd_correlation(mean_field["H2O"], 1)
                      - cisd_correlation(mean_field["H2"], 0))
assert max(abs(size_error[x]) for x in ("HF", "MP2", "CCSD(T)")) < 2e-6
assert size_error["CISD"] > 1e-3
for method, error in size_error.items():
    show(f"Separated-pair error {method}: {error:.2e} hartree")

# Full CI for the complete reaction in a minimal valence space.
minimal, full_ci = {}, {}
for name in NU:
    mf = hartree_fock(SYMBOLS[name], geometry[name], "sto-3g")
    minimal[name] = correlate(mf, CORE[name])
    electrons = mf.mol.nelectron - 2 * CORE[name]
    orbitals = mf.mo_coeff.shape[1] - CORE[name]
    solver = mcscf.CASCI(mf, orbitals, electrons)
    solver.fcisolver.conv_tol = 1e-9
    full_ci[name] = solver.kernel()[0] - mf.e_tot
minimal_change = {key: reaction({name: minimal[name][key] for name in NU})
                  for key in ("MP2", "CCSD", "CCSD(T)")}
fci_change = reaction(full_ci)
assert abs(minimal_change["CCSD(T)"] - fci_change) < 1e-3
assert abs(minimal["H2"]["CCSD"] - full_ci["H2"]) < 1e-7
assert (abs(minimal["AlH2OH"]["CCSD(T)"] - full_ci["AlH2OH"])
        < abs(minimal["AlH2OH"]["MP2"] - full_ci["AlH2OH"]))
show(f"STO-3G full-CI correlation contribution: {fci_change*EV:.5f} eV")
for method, value in minimal_change.items():
    show(f"STO-3G {method} minus full CI, reaction: {(value-fci_change)*EV:.5f} eV")


def fitted_mp2(name, basis, all_electron):
    mol = gto.M(atom=list(zip(SYMBOLS[name], geometry[name].tolist())),
                unit="Bohr", basis=basis, verbose=0)
    mf = scf.RHF(mol).density_fit()
    mf.conv_tol = 1e-9
    mf.kernel()
    assert mf.converged
    valence = run_mp2(mf, CORE[name]).e_corr
    total = run_mp2(mf, 0).e_corr if all_electron else valence
    return mf.e_tot, valence, total - valence


fit_error = fitted_mp2("H2O", BASIS, False)[1] - main["H2O"]["MP2"]
assert abs(fit_error) < 3e-4
large = {name: fitted_mp2(name, "def2-tzvpp", True) for name in NU}
large_hf, large_mp2, core_change = [
    reaction({name: large[name][i] for name in NU}) for i in range(3)]
basis_shift = large_hf + large_mp2 - change["HF"] - change["MP2"]
estimate = change["HF"] + change["CCSD(T)"] + basis_shift
show(f"def2-TZVPP reaction: HF {large_hf*EV:.4f}, MP2 corr {large_mp2*EV:.4f} eV")
show(f"Water density-fitting error, MP2 corr: {fit_error*EV:.5f} eV")
show(f"Core correlation, MP2/def2-TZVPP: {core_change*EV:.4f} eV")
show(f"Basis-corrected CCSD(T) estimate: {estimate*EV:.4f} eV = {estimate*KJMOL:.2f} kJ/mol")


def vibration_data(mf):
    natm = mf.mol.natm
    matrix = rhf_hessian.Hessian(mf).kernel().transpose(0, 2, 1, 3)
    matrix = matrix.reshape(3 * natm, 3 * natm)
    m = mf.mol.atom_mass_list(isotope_avg=True) * AMU
    root = np.sqrt(np.repeat(m, 3))
    squares = np.linalg.eigvalsh((matrix + matrix.T) / 2 / np.outer(root, root))
    omega = np.sign(squares) * np.sqrt(abs(squares))
    nvib = 1 if natm == 2 else 3 * natm - 6
    assert omega[0] * WAVENUMBER > -100
    assert omega[-nvib] * WAVENUMBER > 100
    return omega[-nvib:], m


# Rough thermochemistry on consistent HF/STO-3G minima.
frequencies, masses, moments, other_mp2 = {}, {}, {}, {}
for name in NU:
    xyz = optimise(name, "sto-3g", 1e-4)
    rough = hartree_fock(SYMBOLS[name], xyz, "sto-3g")
    frequencies[name], m = vibration_data(rough)
    masses[name] = m.sum()
    r = xyz - np.average(xyz, axis=0, weights=m)
    inertia = np.sum(m * np.sum(r * r, axis=1)) * np.eye(3) - (r.T * m) @ r
    moments[name] = np.linalg.eigvalsh(inertia)
    other = hartree_fock(SYMBOLS[name], xyz, BASIS)
    other_mp2[name] = run_mp2(other, CORE[name]).e_corr
geometry_shift = reaction(other_mp2) - change["MP2"]
water_zero_point = np.sum(vibration_data(mean_field["H2O"])[0]) / 2

temperature, pressure_torr = 500.0, 1.0
kt = sc.k * temperature / E_H
pressure = pressure_torr * sc.torr * BOHR**3 / E_H


def gibbs(name, thermal):
    translation = (masses[name] * thermal / (2 * np.pi))**1.5 * thermal / pressure
    if name == "H2":
        rotation = 2 * moments[name][-1] * thermal / SIGMA[name]
    else:
        rotation = (np.sqrt(np.pi) * np.prod(np.sqrt(
            2 * moments[name] * thermal)) / SIGMA[name])
    w = frequencies[name]
    vibration = np.sum(w / 2 + thermal * np.log1p(-np.exp(-w / thermal)))
    return vibration - thermal * np.log(translation * rotation)


free, enthalpy, zero_point = {}, {}, {}
for name in NU:
    w = frequencies[name]
    free[name], zero_point[name] = gibbs(name, kt), np.sum(w) / 2
    enthalpy[name] = (np.sum(w / 2 + w / np.expm1(w / kt))
                      + (3.5 if name == "H2" else 4.0) * kt)
    d = 1e-4 * kt
    slope = (gibbs(name, kt + d) - gibbs(name, kt - d)) / (2 * d)
    assert abs(free[name] - kt * slope - enthalpy[name]) < 1e-7
j = np.arange(60)
rotor_i = moments["H2"][-1]
levels = (2 * j + 1) * np.exp(-j * (j + 1) / (2 * rotor_i * kt))
# Normal nuclear-spin weights, divided by the four nuclear spin states.
quantum_rotation = np.sum(levels * np.where(j % 2, 3, 1)) / 4
rotor_error = -kt * np.log(quantum_rotation / (rotor_i * kt))
assert abs(rotor_error * EV) < 0.005

show(f"MP2 contribution shift at STO-3G geometries: {geometry_shift*EV:.4f} eV")
show(f"AlH2OH lowest STO-3G frequency: {frequencies['AlH2OH'][0]*WAVENUMBER:.1f} cm^-1")
show(f"Water zero point, STO-3G: {zero_point['H2O']*EV:.4f} eV")
show(f"Water zero point, def2-SVP: {water_zero_point*EV:.4f} eV")
show(f"Thermal conditions: {temperature:.1f} K, {pressure_torr:.1f} Torr")
show(f"Zero-point correction, rough: {reaction(zero_point)*EV:.4f} eV")
show(f"Enthalpy correction with zero point, rough: {reaction(enthalpy)*EV:.4f} eV")
show(f"Free-energy correction with zero point, rough: {reaction(free)*EV:.4f} eV")
show(f"Basis-corrected reaction enthalpy, rough: {(estimate+reaction(enthalpy))*EV:.4f} eV")
show(f"Basis-corrected free energy, rough: {(estimate+reaction(free))*EV:.4f} eV")
show(f"H2 quantum-rotor free-energy correction: {rotor_error*EV:.5f} eV")
show("all tests passed")
```

Printed output:

```
Main basis def2-SVP; HF/def2-SVP geometries; valence correlation
AlH3: E_HF -243.555896, Ec_MP2 -0.075918 hartree
AlH3: Ec_CCSD -0.098892, E_(T) -0.001068 hartree
H2O: E_HF -75.961338, Ec_MP2 -0.200202 hartree
H2O: Ec_CCSD -0.209810, E_(T) -0.002920 hartree
AlH2OH: E_HF -318.428017, Ec_MP2 -0.258610 hartree
AlH2OH: Ec_CCSD -0.279061, E_(T) -0.004774 hartree
H2: E_HF -1.128929, Ec_MP2 -0.026324 hartree
H2: Ec_CCSD -0.034535, E_(T) 0.000000 hartree
AlH2OH: Al-O 1.6885, O-H 0.9404 angstrom
AlH2OH: Al-O-H angle 132.32 degree
AlH3: bond length 1.5799 angstrom
H2O: bond length 0.9450 angstrom
H2: bond length 0.7469 angstrom
AlH2OH lowest out-of-plane stiffness: 0.00771 hartree/bohr^2
Reaction energy HF: -1.0806 eV = -104.26 kJ/mol
Reaction energy MP2: -1.3204 eV = -127.40 kJ/mol
Reaction energy CCSD: -1.2138 eV = -117.11 kJ/mol
Reaction energy CCSD(T): -1.2352 eV = -119.18 kJ/mol
Correlation contribution MP2: -0.2399 eV
Correlation contribution CCSD: -0.1332 eV
Correlation contribution CCSD(T): -0.1546 eV
CCSD(T) correlation contribution: -14.91 kJ/mol
Triples contribution: -0.0214 eV
MP2 opposite-spin contribution: -0.1385 eV
MP2 same-spin contribution: -0.1014 eV
Largest T1 diagnostic: 0.0142 (no unit)
Water STO-3G E2: derivative -0.03442152, MP2 -0.03442124 hartree
Separated-pair error HF: 2.13e-12 hartree
Separated-pair error MP2: -3.32e-10 hartree
Separated-pair error CCSD(T): -3.15e-08 hartree
Separated-pair error CISD: 4.53e-03 hartree
STO-3G full-CI correlation contribution: -0.24575 eV
STO-3G MP2 minus full CI, reaction: 0.00741 eV
STO-3G CCSD minus full CI, reaction: 0.06422 eV
STO-3G CCSD(T) minus full CI, reaction: 0.00292 eV
def2-TZVPP reaction: HF -1.1440, MP2 corr -0.2069 eV
Water density-fitting error, MP2 corr: -0.00006 eV
Core correlation, MP2/def2-TZVPP: 0.0020 eV
Basis-corrected CCSD(T) estimate: -1.2657 eV = -122.12 kJ/mol
MP2 contribution shift at STO-3G geometries: 0.0473 eV
AlH2OH lowest STO-3G frequency: 493.3 cm^-1
Water zero point, STO-3G: 0.6633 eV
Water zero point, def2-SVP: 0.6288 eV
Thermal conditions: 500.0 K, 1.0 Torr
Zero-point correction, rough: -0.1019 eV
Enthalpy correction with zero point, rough: -0.0800 eV
Free-energy correction with zero point, rough: -0.0226 eV
Basis-corrected reaction enthalpy, rough: -1.3457 eV
Basis-corrected free energy, rough: -1.2883 eV
H2 quantum-rotor free-energy correction: -0.00274 eV
all tests passed
```
